Permittivity of a high-k film with spherical pores

**Problem**

A gate dielectric has relative permittivity εh = 20 when fully dense. As deposited, it contains small, well-separated spherical pores, which are empty (εp = 1) and occupy a volume fraction f = 0.05. The film is 10 nm thick, the pores are 1 nm in diameter, and 1 V is applied across the film.

(a) Estimate the effective permittivity k by scaling.
(b) Find k from Maxwell Garnett mixing.
(c) Compare the two results and explain the difference.
(d) Find the capacitance density, the equivalent oxide thickness and the largest local field.

The host is isotropic and linear, and the field varies slowly enough for electrostatics to apply. The effective permittivity is defined by volume averages, written ⟨ ⟩, along the applied field:

⟨D⟩ = ε₀ k ⟨E⟩.

**First estimate by scaling**

In the host D = ε₀εh E, and in a pore D = ε₀εp E. If Ep is the mean field inside the pores, the average displacement is that of a film made wholly of host, corrected in the pore volume:

⟨D⟩ = ε₀εh⟨E⟩ − ε₀ f (εh − εp) Ep.

Division by ε₀⟨E⟩ gives

k = εh − f (εh − εp) Ep/⟨E⟩.  (1)

This follows from the definition alone. The one unknown is the field ratio Ep/⟨E⟩. A scaling estimate takes this ratio to be of order one. Setting it equal to one gives

k ≈ 20 − 0.05 × 19 = 19.05,

which is the volume average of the two permittivities. The expected drop is therefore about 1, with an unknown numerical factor that depends on how the pore distorts the field.

**Solution: the field of one pore**

Place a sphere of radius R in a host where the field far away is uniform and equal to Eh. The potential obeys Laplace's equation in both regions. The distant field has the angular dependence cosθ, and a sphere introduces no other. The radial functions that go with cosθ are r and 1/r². The second is excluded inside, where it diverges at the centre, so

inside: φ = −B r cosθ,
outside: φ = −Eh r cosθ + C cosθ/r².

The inner field is uniform, with magnitude B. Continuity of φ at r = R gives

B = Eh − C/R³.

Continuity of the normal displacement, −ε₀ε ∂φ/∂r, gives

εp B = εh (Eh + 2C/R³).

The first condition says C/R³ = Eh − B. Inserted in the second, it gives

εp B = εh (3Eh − 2B),
B (εp + 2εh) = 3εh Eh.

Hence Ep = B = b Eh, with

b = 3εh/(εp + 2εh) = 60/41 = 1.463,

and

C/R³ = Eh (1 − b) = Eh (εp − εh)/(εp + 2εh).

For an empty pore C is negative: its dipole points against the applied field. Inside the pore, the bound charge on the surface adds to the field, and so b exceeds one.

**Solution: from one pore to the film**

The film contains many pores, and a value is needed for the field Eh that excites each of them. Maxwell Garnett mixing takes it to be uniform and equal to the mean field in the host. This is the approximation of the model. It is supported by the dipole term outside the sphere, whose field along the axis is

C (3cos²θ − 1)/r³.

The average of cos²θ over a sphere is 1/3, so this term averages to zero over every spherical shell around the pore. At this level the pore distorts the host field without changing its mean.

The two averages are then

⟨E⟩ = (1 − f) Eh + f b Eh,
⟨D⟩ = ε₀ [(1 − f) εh + f εp b] Eh,

and their ratio is

k = [(1 − f) εh + f εp b] / [1 − f + f b].

Multiply numerator and denominator by εp + 2εh, and use b(εp + 2εh) = 3εh. The numerator becomes

(1 − f) εh (εp + 2εh) + 3f εp εh
= εh [εp + 2εh − f εp − 2f εh + 3f εp]
= εh [εp + 2εh + 2f (εp − εh)].

The denominator becomes

(1 − f)(εp + 2εh) + 3f εh
= εp + 2εh − f εp − 2f εh + 3f εh
= εp + 2εh − f (εp − εh).

The Maxwell Garnett formula is therefore

k = εh [εp + 2εh + 2f (εp − εh)] / [εp + 2εh − f (εp − εh)].  (2)

With the numbers of the problem, εp + 2εh = 41 and εp − εh = −19, so

k = 20 × (41 − 1.90)/(41 + 0.95) = 20 × 39.10/41.95 = 18.64.

Five percent of spherical pores thus lower the permittivity from 20 to about 18.6, a reduction of 6.8% relative to the dense film.

**Comparison of estimate and solution**

The scaling estimate gave a drop of 0.95, and the solution gives 1.36. Equation (1) shows where the difference lies. The field ratio in the model is

Ep/⟨E⟩ = b/(1 − f + f b) = 1.463/1.023 = 1.430,

and 0.95 × 1.430 = 1.36. The estimate has the right order of magnitude here, and at small f the right proportionality to porosity, but it misses the strengthening of the field in the pore.

How good the estimate is depends on the contrast. Three cases show this.

- Weak contrast, εp → εh: b → 1, the field is nearly uniform, and the volume average becomes correct.
- Empty pores in a host of very high permittivity, εp/εh → 0: b → 3/2. For small f the relative drop tends to 3f/2, so the estimate remains right to within a factor of 1.5.
- Inclusions of very high permittivity, εp/εh → ∞: the estimate f(εp − εh) grows without limit, whereas (2) tends to εh(1 + 2f)/(1 − f), which is finite. The field is expelled from the inclusion, Ep → 0, and the assumption of a field ratio of order one fails.

For small porosity, (2) can be simplified. Subtracting it from εh gives

εh − k = 3f εh (εh − εp) / [2εh + εp + f (εh − εp)].

Neglecting the term with f in the denominator leaves

k ≈ εh [1 − 3f (εh − εp)/(2εh + εp)] = 18.61.

This amounts to neglecting 0.95 beside 41, and it overstates the drop by 2.3% of its value. Up to 5% porosity, each percent costs about 0.27 in k on average.

**A test of the mean-field step**

The choice of exciting field can be tested by solving Laplace's equation numerically for a cubic array of pores, one per cell, without assuming anything about that field. Grids with 20 and 40 intervals per half cell were extrapolated linearly in the spacing. At 5% porosity the result is k = 18.64, and the field ratio is 1.434 against 1.430 from the formula. The difference in the last digit is grid error: through equation (1), k = 18.64 corresponds to a ratio of 1.43.

This agreement does not single out equation (2), since the dilute law differs from it by only 0.03, and the extrapolation itself moved k by about as much. A porosity of 20% is more demanding. There the numerical solution gives 14.90 and equation (2) gives 14.91. For contrast, Bruggeman mixing treats host and pores alike as spheres embedded in the effective medium, and requires their dipoles, each proportional to (ε − k)/(ε + 2k), to cancel on average. It gives 14.49. For separated pores in a cubic array, the Maxwell Garnett choice is thus the better one. The test does not cover random or clustered pores.

**Capacitance and local field**

The capacitance per unit area is ε₀k/t, with t the film thickness. For t = 10 nm it falls from 1.77 uF/cm2 in the dense film to 1.65 uF/cm2 in the porous one.

The equivalent oxide thickness is that of a silicon dioxide layer, with permittivity 3.9, having the same capacitance:

dense: 3.9 × 10 nm/20 = 1.95 nm,
porous: 3.9 × 10 nm/18.64 = 2.09 nm.

The pores therefore cost 0.14 nm of equivalent oxide at fixed physical thickness.

The mean field is 1 V/10 nm = 1 MV/cm, so the field in a pore is 1.43 MV/cm. At the equator of the pore the field is tangential to the surface, and the tangential field is continuous, so the adjacent host also carries 1.43 MV/cm. At the poles the normal displacement is continuous, and the host field is smaller than the pore field by the factor εp/εh = 1/20. The equator is thus the most stressed part of the host surface. The value 1.43 takes the pore field as uniform. In a cubic array the neighbours raise it to about 1.44 at the points of the equator that face them, so the largest field is about 1.4 MV/cm.

Take 4 MV/cm as a rough breakdown field. The equator is then a factor of 2.8 below it. If breakdown were set by the local field in the host, the porous film would reach this limit at a mean field of 2.8 MV/cm instead of 4 MV/cm. This margin holds for well-separated spherical pores only. For the flattened pores of the next section, with k = 18.14, equation (1) gives a field ratio of (20 − 18.14)/0.95 ≈ 1.96, and the margin falls to about 2.

**The model beside a real gate stack**

A permittivity of roughly 20 is in the regime of hafnium oxide. The thickness of 10 nm is large for a logic transistor, where such layers are a few nanometres thick, and the porosity and pore size are chosen values. An assumption readily broken in a device on silicon is that the film is the whole dielectric, since a thin oxide usually lies beneath it. With 0.5 nm of silicon dioxide in series, the apparent permittivity ka of the stack follows from

10.5/ka = 10/18.64 + 0.5/3.9,

which gives ka = 15.8. This shift of −2.8 is twice the effect of the pores. A measured value must be corrected for this layer before any porosity is inferred from it. The layer also moves the largest field. With 1 V across the stack the oxide carries 1 V/(0.5 nm + 10 nm × 3.9/18.64) ≈ 3.9 MV/cm, while the mean field in the film falls to 0.81 MV/cm and the pore field to about 1.15 MV/cm.

Water in the pores would act in the opposite direction. With the rough bulk value εp = 80, equation (2) gives k = 21.5, above that of the dense film. Water confined to 1 nm need not keep its bulk permittivity, so this number indicates only the possible size of the effect.

The other corrections are smaller:

- Pores of the same total volume, flattened along the field to an aspect ratio of 2, give k = 18.1 in the numerical cubic array.
- A pore 1 nm wide has no sharp surface on the atomic scale. If its effective radius were 0.05 nm larger, f would rise to 0.067 and k would fall to 18.2.
- If all the pores lay in one half of the thickness, the two halves in series would give 18.58.
- If the pores nearest each electrode touched it, k would be about 18.7. This estimate joins separately solved layers in series.
- A leakage current of 10⁻⁷ A/cm2, chosen for illustration, gives a loss tangent of about 10⁻⁷ at 100 kHz, which is negligible here.

The third figure of 18.6 therefore belongs to the ideal problem of empty, spherical, well-separated pores. In a real film, a change in pore shape or in effective pore size like those above can by itself lower k by 0.4 to 0.5. The full set of values is in the numerical output.

Computed results

```
host permittivity: 20.0
pore permittivity: 1.0
pore volume fraction: 0.050
numerator bracket: 39.10
denominator bracket: 41.95
Maxwell Garnett permittivity: 18.641
relative reduction: 6.79 %
dilute linear law: 18.610
volume average: 19.050
Bruggeman, 5% pores: 18.612
field solver, 5%, fine grid: 18.616
field solver, 5%, extrapolated: 18.643
Maxwell Garnett, 20% pores: 14.911
field solver, 20%, fine grid: 14.847
field solver, 20%, extrapolated: 14.899
Bruggeman, 20% pores: 14.490
pore field / host field: 1.4634
pore field / mean field, formula: 1.4303
pore field / mean field, solver: 1.4338
same at 20%, formula: 1.3393
same at 20%, solver: 1.3433
film thickness: 10.0 nm
pore diameter: 1.0 nm
applied voltage: 1.0 V
capacitance, dense: 1.7708 uF/cm2
capacitance, porous: 1.6505 uF/cm2
SiO2 reference permittivity: 3.9
equivalent oxide, dense: 1.950 nm
equivalent oxide, porous: 2.092 nm
mean field: 1.000 MV/cm
field in pore and at its equator: 1.430 MV/cm
rough breakdown field: 4.0 MV/cm
breakdown field / equator field: 2.80
k, aligned flat pores, aspect 2 (solver): 18.14
k of one cell, pore touching electrode: 18.73
cubic cell side: 2.19 nm
film k, both edge layers touching: 18.68
film k, all pores in one half: 18.58
assumed pore radius error: 0.05 nm
pore fraction with larger radius: 0.0666
k with larger radius: 18.20
rough permittivity of bulk water: 80
k with water-filled pores: 21.54
interfacial SiO2 thickness: 0.5 nm
apparent k of whole stack: 15.80
chosen leakage: 1.0e-07 A/cm2
test frequency: 100 kHz
leakage loss tangent: 9.6e-08
```
